\section*{Split-off level of a substitutional atom in a semi-elliptic band}

\textbf{Problem.} A sulfur atom replaces one oxygen atom in ZnO. The O 2p valence band is modelled by one orbital per anion site, and the sulfur atom by a shift $V$ of the orbital energy on its own site. The local density of states of the unperturbed host is semi-elliptic. Find the condition for a level outside the band, its energy, and its weight on the sulfur site. Evaluate the result for one set of model parameters.

\subsection*{Premises and conventions}

The orbitals $|j\rangle$ are orthonormal, and one spin direction is considered. Site $0$ carries the impurity. The Hamiltonian is
\begin{equation}
H = H_0 + V\,|0\rangle\langle 0| , \qquad V \text{ real},\quad V\neq 0 .
\label{eq:H}
\end{equation}
Couplings between orbitals are the same in $H$ and $H_0$. Energies are measured from the band centre, and $W>0$ is half the band width. The spectrum of $H_0$ is the interval $[-W,W]$, and its local density of states on site $0$ is
\begin{equation}
n_0(\varepsilon)=\langle 0|\delta(\varepsilon-H_0)|0\rangle=\frac{2}{\pi W^2}\sqrt{W^2-\varepsilon^2},\qquad |\varepsilon|\le W .
\label{eq:n0}
\end{equation}
The area under the square root is that of a half disc, $\pi W^2/2$, so $n_0$ integrates to 1. The host Green function on site $0$ is
\begin{equation}
G_0(z)=\langle 0|(z-H_0)^{-1}|0\rangle=\int_{-W}^{W}\frac{n_0(\varepsilon)}{z-\varepsilon}\,d\varepsilon .
\label{eq:G0def}
\end{equation}

\subsection*{(a) Host Green function outside the band \hfill [4 marks]}

Take $z=E>W$, and set $\varepsilon=W\cos\theta$ and $u=E/W>1$. Then
\begin{equation}
G_0(E)=\frac{2}{\pi W}\int_0^{\pi}\frac{\sin^2\theta}{u-\cos\theta}\,d\theta .
\end{equation}
The numerator is rearranged as
\begin{equation}
\sin^2\theta=(u-\cos\theta)(u+\cos\theta)-(u^2-1).
\end{equation}
The first term contributes $\int_0^\pi(u+\cos\theta)\,d\theta=\pi u$. For the second, the substitution $t=\tan(\theta/2)$ gives
\begin{equation}
\int_0^\pi\frac{d\theta}{u-\cos\theta}=\int_0^\infty\frac{2\,dt}{(u-1)+(u+1)t^2}=\frac{\pi}{\sqrt{u^2-1}} .
\end{equation}
The full integral is therefore $\pi\,(u-\sqrt{u^2-1})$, and
\begin{equation}
G_0(E)=\frac{2}{W^2}\left[E-\sqrt{E^2-W^2}\right],\qquad E>W .
\label{eq:G0}
\end{equation}
Since $n_0$ is even, $G_0(-E)=-G_0(E)$. Below the band the square root thus enters with a plus sign.

\subsection*{(b) Condition for a level and its site weight \hfill [4 marks]}

Let $|\psi\rangle$ be a normalised eigenvector of $H$ with energy $E$ outside $[-W,W]$, and let $c=\langle 0|\psi\rangle$. The eigenvalue equation reads
\begin{equation}
(E-H_0)|\psi\rangle=V c\,|0\rangle .
\end{equation}
Because $E$ lies outside the spectrum of $H_0$, the operator $E-H_0$ has a bounded inverse, so
\begin{equation}
|\psi\rangle=Vc\,(E-H_0)^{-1}|0\rangle .
\label{eq:psi}
\end{equation}
If $c$ were zero, $|\psi\rangle$ would vanish; hence $c\neq0$. Projecting \eqref{eq:psi} on $\langle 0|$ and dividing by $c$ gives
\begin{equation}
1=V\,G_0(E).
\label{eq:cond}
\end{equation}
Conversely, when \eqref{eq:cond} holds, the vector $(E-H_0)^{-1}|0\rangle$ satisfies the eigenvalue equation and has finite norm.

The weight on the impurity site is $Z=|c|^2$. The norm of \eqref{eq:psi} is
\begin{equation}
1=V^2 Z\,\langle 0|(E-H_0)^{-2}|0\rangle=-V^2 Z\,G_0'(E),
\end{equation}
where the prime denotes $d/dE$. Therefore
\begin{equation}
Z=-\frac{1}{V^2G_0'(E)} .
\label{eq:Zgen}
\end{equation}

\subsection*{(c) Existence and energy \hfill [5 marks]}

For $E>W$ the integrand of \eqref{eq:G0def} is positive and decreases with $E$, so $G_0$ is positive and strictly decreasing. By \eqref{eq:G0} it starts from $2/W$ as $E\to W^+$, and by \eqref{eq:G0def} it tends to 0 as $E\to\infty$. Equation \eqref{eq:cond} thus has one solution above the band if $0<1/V<2/W$, and none otherwise. The condition is
\begin{equation}
V>\frac{W}{2}.
\end{equation}
To find the energy, write $R=\sqrt{E^2-W^2}>0$. Equations \eqref{eq:G0} and \eqref{eq:cond} give
\begin{equation}
\frac{E-R}{2}=\frac{(W/2)^2}{V}.
\end{equation}
Since $(E-R)(E+R)=W^2$, it follows that
\begin{equation}
\frac{E+R}{2}=V .
\end{equation}
The sum and the difference of these two equations are
\begin{equation}
E_b=V+\frac{(W/2)^2}{V},\qquad R=V-\frac{(W/2)^2}{V}.
\label{eq:Eb}
\end{equation}
The requirement $R>0$ reproduces $V>W/2$. The distance from the upper band edge is
\begin{equation}
\Delta=E_b-W=\frac{(V-W/2)^2}{V}.
\label{eq:Delta}
\end{equation}
For negative $V$, the oddness of $G_0$ maps a solution $(V,E)$ onto $(-V,-E)$. A level then lies below the band if $V<-W/2$, and the formula for $E_b$ keeps its form. Together, a split-off level exists for $|V|>W/2$.

\subsection*{(d) Weight on the impurity site \hfill [3 marks]}

For $V>W/2$, differentiating \eqref{eq:G0} gives
\begin{equation}
G_0'(E)=\frac{2}{W^2}\left(1-\frac{E}{R}\right)=-\frac{2}{W^2}\,\frac{E-R}{R}=-\frac{G_0(E)}{R}.
\end{equation}
At the level $G_0=1/V$, so $G_0'(E_b)=-1/(VR)$. Inserting this in \eqref{eq:Zgen} and using \eqref{eq:Eb},
\begin{equation}
Z=\frac{R}{V}=1-\frac{(W/2)^2}{V^2}.
\label{eq:Z}
\end{equation}
The mapping $(V,E)\to(-V,-E)$ leaves $G_0'$ unchanged, so \eqref{eq:Z} also holds for $V<-W/2$. The weight tends to 0 at the threshold $|V|\to W/2$ and to 1 for $|V|\to\infty$.

The Hellmann--Feynman theorem gives a check. Since $\partial H/\partial V=|0\rangle\langle0|$, the derivative $dE_b/dV$ must equal $Z$. Differentiating \eqref{eq:Eb} indeed gives $1-(W/2)^2/V^2$.

\subsection*{(e) Weight left in the band \hfill [4 marks]}

Let $G(z)=\langle 0|(z-H)^{-1}|0\rangle$. The resolvent identity
\begin{equation}
(z-H)^{-1}=(z-H_0)^{-1}+(z-H_0)^{-1}V|0\rangle\langle0|(z-H)^{-1}
\end{equation}
has the site element $G=G_0+G_0VG$, so $G=G_0/(1-VG_0)$. Continuing \eqref{eq:G0} through the upper half plane to $|E|<W$ gives
\begin{equation}
G_0(E+i0)=\frac{2}{W^2}\left[E-i\sqrt{W^2-E^2}\right].
\end{equation}
The density of states on the impurity site is $n=-\operatorname{Im}G(E+i0)/\pi$. From $1/G=1/G_0-V$ with real $V$ it follows that $n=n_0/|1-VG_0|^2$. The denominator is
\begin{equation}
\left(1-\frac{2}{W^2}VE\right)^2+\frac{4}{W^4}V^2(W^2-E^2)
=1+\frac{4}{W^2}V^2-\frac{4}{W^2}VE=\frac{4}{W^2}V(E_b-E).
\end{equation}
For $V>W/2$ the level lies above the band, so $E_b-E>0$ throughout the band. The integrated band part is
\begin{equation}
\int_{-W}^{W}n(E)\,dE=\frac{(W/2)^2}{V}\int_{-W}^{W}\frac{n_0(E)}{E_b-E}\,dE=\frac{(W/2)^2}{V}\,G_0(E_b)=\frac{(W/2)^2}{V^2}=1-Z .
\end{equation}
The level and the band together carry the full weight 1 of the impurity orbital.

\subsection*{(f) Independent check on a chain \hfill [2 marks]}

Consider a semi-infinite chain of sites $m=0,1,2,\dots$ with zero site energies and nearest-neighbour coupling $t=W/2$. Its eigenfunctions $\sqrt{2/\pi}\,\sin[(m+1)k]$, with $0<k<\pi$, have energies $W\cos k$ and are normalised to a delta function in $k$. The local density on the end site is
\begin{equation}
\frac{2}{\pi}\int_0^\pi\sin^2k\;\delta(\varepsilon-W\cos k)\,dk=\frac{2}{\pi W}\sqrt{1-\frac{\varepsilon^2}{W^2}},
\end{equation}
which is \eqref{eq:n0}. Now add $V$ on site 0 and try amplitudes $a_m=a_0q^m$ with $|q|<1$. The equations on site 0 and on the sites $m\ge1$ are
\begin{equation}
E=V+tq,\qquad E=t\left(q+\frac1q\right).
\end{equation}
They give $q=t/V=(W/2)/V$ and $E=V+(W/2)^2/V$. The bound $|q|<1$ is $|V|>W/2$, and normalisation gives $|a_0|^2=1-q^2=1-(W/2)^2/V^2$. All three results agree with parts (c) and (d).

\subsection*{(g) Numerical illustration: S in ZnO \hfill [3 marks]}

The half-width is assumed to be $W=2.5$~eV and the site shift of sulfur relative to oxygen $V=2.0$~eV. The upper edge of the model band is identified with the valence-band maximum. The threshold is
\begin{equation}
\frac{W}{2}=1.25\ \text{eV}<V ,
\end{equation}
so a level splits off above the band. Equations \eqref{eq:Eb} and \eqref{eq:Delta} give
\begin{equation}
E_b=2.78\ \text{eV},\qquad \Delta=0.281\ \text{eV}.
\end{equation}
The compiled band gap of ZnO at $\Gamma$ is $E_g=3.44$~eV (Miglio 2020). Since $\Delta<E_g$, the model level lies in the gap, at a distance
\begin{equation}
E_g-\Delta=3.16\ \text{eV}
\end{equation}
below the conduction-band edge. Its weight on the sulfur orbital is
\begin{equation}
Z=1-\frac{(W/2)^2}{V^2}=0.609.
\end{equation}
The remaining 0.391 of the state's norm lies on the oxygen orbitals. By part (e), the same fraction of the sulfur orbital's spectral weight stays in the valence band. With these assumed parameters, the level has more than half of its weight on the sulfur site.